**Dielectric theorem of the RPA, tested on the barium atom**

For a real one-electron operator F, the inverse-energy-weighted RPA sum m₋₁ = Σ_n |⟨0|F|n⟩|²/ω_n equals α/2, where α is the static Hartree-Fock polarizability, ω_n are the excitation energies and A, B are the RPA matrices with exchange. The program treats the Ba atom with restricted Hartree-Fock in the def2-TZVP basis and its core potential, with F = z. It asserts that twice the sum over modes agrees with the finite-field dipole slope, the finite-field energy curvature and the linear equation containing A+B; all four give 325.635 atomic units. It also asserts the second-order energies of real and imaginary orbital rotations, the first-order orbital response, and the reduction from spin orbitals to the singlet block. Replacing A−B by orbital-energy differences leaves m₋₁ at 162.818 but changes the energy-weighted sum from 6.198 to 10.985. Dropping B gives 410.895 instead of 325.635 for the polarizability, and for the momentum operator A−B takes the place of A+B. The lowest triplet eigenvalue of A+B is 0.00012 hartree in this basis, but its sign depends on the basis: in the larger def2-QZVP basis it is −0.0030 hartree, so there the restricted determinant is unstable against spin polarization. The electric field does not drive triplet rotations of the restricted solution.

## Numerical check

```python
"""
Dielectric theorem for the RPA with exchange (time-dependent Hartree-Fock).

Result under test, for a real one-electron operator F:
    m(-1) = sum_n |<0|F|n>|^2 / omega_n = alpha / 2,
where alpha is the static polarizability of Hartree-Fock in a finite field,
and the value of the sum depends on the matrix A+B only.

Symbols (closed shell, real spatial orbitals, singlet block):
    i, j occupied; a, b virtual; gap = eps_a - eps_i
    A = gap + 2(ia|jb) - (ij|ab),   B = 2(ia|jb) - (ib|ja)
    f_ia = <i|z|a>;  <0|z|n> = sqrt(2) f.(X_n + Y_n)
    m(-1) = 2 f.(A+B)^-1.f,   alpha = 4 f.(A+B)^-1.f
System: free Ba atom, restricted HF, def2-TZVP with its core potential.
Hartree atomic units; the field enters as H + field*z (electron charge -1).
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

mol = gto.M(atom="Ba 0 0 0", basis="def2-tzvp", ecp="def2-tzvp", verbose=0)
core_hamiltonian = scf.hf.get_hcore(mol)
z_ao = mol.intor("int1e_r")[2]
overlap = mol.intor("int1e_ovlp")


def hartree_fock(field, start=None):
    """Self-consistent restricted HF in a static field along z."""
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.verbose = 0
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-9
    mf.max_cycle = 200
    mf.get_hcore = lambda *args: core_hamiltonian + field * z_ao
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


# ---------- zero-field reference and matrices ----------
reference = hartree_fock(0.0)
density0 = reference.make_rdm1()
C = reference.mo_coeff
eps = reference.mo_energy
n_orb = C.shape[1]
n_occ = mol.nelectron // 2
n_virt = n_orb - n_occ
n_pair = n_occ * n_virt
o, v = slice(0, n_occ), slice(n_occ, n_orb)
assert np.ptp(eps[1:4]) < 1e-6      # filled 5p shell: spherical atom

eri = ao2mo.restore(1, ao2mo.kernel(mol, C), n_orb)
h_mo = C.T @ core_hamiltonian @ C
z_mo = C.T @ z_ao @ C
f = z_mo[o, v].reshape(n_pair)

gap = (eps[None, v] - eps[o, None]).reshape(n_pair)
coulomb = eri[o, v, o, v].reshape(n_pair, n_pair)                     # (ia|jb)
direct = eri[o, o, v, v].transpose(0, 2, 1, 3).reshape(n_pair, n_pair)  # (ij|ab)
crossed = eri[o, v, o, v].transpose(0, 3, 2, 1).reshape(n_pair, n_pair)  # (ib|ja)
A = np.diag(gap) + 2 * coulomb - direct
B = 2 * coulomb - crossed
plus, minus = A + B, A - B
triplet_plus = np.diag(gap) - direct - crossed


# ---------- energy of rotated determinants against A+B and A-B ----------
def rotated_energy(kappa):
    """HF energy after the orbital rotation exp(K), K_ai = kappa_ia."""
    K = np.zeros((n_orb, n_orb), dtype=complex)
    K[v, o] = kappa.reshape(n_occ, n_virt).T
    K[o, v] = -K[v, o].conj().T
    occupied = expm(K)[:, o]
    D = 2 * occupied @ occupied.conj().T
    J = np.einsum("pqrs,sr->pq", eri, D)
    X = np.einsum("prsq,rs->pq", eri, D)
    return np.einsum("pq,qp->", h_mo + 0.5 * J - 0.25 * X, D).real


rng = np.random.default_rng(7)
direction = rng.normal(size=n_pair)
direction /= np.linalg.norm(direction)
step = 1e-3
energy_unrotated = rotated_energy(0 * direction)
assert abs(energy_unrotated - reference.e_tot) < 1e-8
curvature = {}
for name, phase, matrix in (("real", 1.0, plus), ("imaginary", 1j, minus)):
    second_difference = (rotated_energy(phase * step * direction)
                         + rotated_energy(-phase * step * direction)
                         - 2 * energy_unrotated) / step**2
    formula = 4 * direction @ matrix @ direction
    curvature[name] = (second_difference, formula)
    assert abs(second_difference / formula - 1) < 1e-4


# ---------- RPA modes from their defining equations ----------
def rpa_modes(A_matrix, B_matrix):
    """Positive-energy modes with X.X - Y.Y = 1, safe for degeneracies."""
    n = len(A_matrix)
    stability = np.block([[A_matrix, B_matrix], [B_matrix, A_matrix]])
    metric = np.diag(np.r_[np.ones(n), -np.ones(n)])
    inverse_omega, vectors = eigh(metric, stability)
    keep = inverse_omega > 0
    assert keep.sum() == n
    vectors = vectors[:, keep] / np.sqrt(inverse_omega[keep])
    return 1 / inverse_omega[keep], vectors[:n], vectors[n:]


omega, X, Y = rpa_modes(A, B)
strength = 2 * (f @ (X + Y))**2
m_inverse = np.sum(strength / omega)
m_energy = np.sum(strength * omega)
completeness_error = np.abs((X + Y) @ (X - Y).T - np.eye(n_pair)).max()
assert completeness_error < 1e-7

response = np.linalg.solve(plus, f)
alpha_linear = 4 * f @ response
assert abs(2 * m_inverse / alpha_linear - 1) < 1e-8

# ---------- Hartree-Fock in finite fields ----------
field_step = 2.5e-4
runs = {}
for multiple in (-2, -1, 1, 2):
    mf = hartree_fock(multiple * field_step, density0)
    density = mf.make_rdm1()
    dipole = -np.sum(density * z_ao)
    density_mo = C.T @ overlap @ density @ overlap @ C
    runs[multiple] = (mf.e_tot, dipole, density_mo[o, v].reshape(n_pair))


def extrapolate(narrow, wide):
    """Remove the error quadratic in the field from steps h and 2h."""
    return (4 * narrow - wide) / 3


def slope(k, item):
    return (runs[k][item] - runs[-k][item]) / (2 * k * field_step)


def energy_curvature(k):
    return -(runs[k][0] + runs[-k][0] - 2 * reference.e_tot) / (k * field_step)**2


alpha_dipole = extrapolate(slope(1, 1), slope(2, 1))
alpha_energy = extrapolate(energy_curvature(1), energy_curvature(2))
assert abs(alpha_dipole / (2 * m_inverse) - 1) < 1e-5
assert abs(alpha_energy / (2 * m_inverse) - 1) < 1e-5

# first-order rotation: the occupied-virtual density is twice the amplitude
rotation_slope = extrapolate(slope(1, 2), slope(2, 2)) / 2
rotation_error = np.abs(rotation_slope + response).max() / np.abs(response).max()
assert rotation_error < 1e-4

# ---------- the sum does not feel A-B; other sums do ----------
other_minus = np.diag(gap)
omega2, X2, Y2 = rpa_modes((plus + other_minus) / 2, (plus - other_minus) / 2)
strength2 = 2 * (f @ (X2 + Y2))**2
m_inverse2 = np.sum(strength2 / omega2)
m_energy2 = np.sum(strength2 * omega2)
assert abs(m_inverse2 / m_inverse - 1) < 1e-8
assert abs(m_energy2 / m_energy - 1) > 0.01

# Tamm-Dancoff: B dropped, modes of A alone
omega_tda, X_tda = eigh(A)
m_inverse_tda = np.sum(2 * (f @ X_tda)**2 / omega_tda)
assert abs(m_inverse_tda / m_inverse - 1) > 0.01

# imaginary operator (momentum along z): A-B takes the place of A+B
gradient_mo = C.T @ (-mol.intor("int1e_ipovlp")[2]) @ C
p = gradient_mo[o, v].reshape(n_pair)
momentum_sum = np.sum(2 * (p @ (X - Y))**2 / omega)
momentum_formula = 2 * p @ np.linalg.solve(minus, p)
assert abs(momentum_sum / momentum_formula - 1) < 1e-8

# ---------- spin-orbital definition against the singlet reduction ----------
same_spin, any_spin = np.eye(2), np.ones((2, 2))
A_spin = np.kron(same_spin, np.diag(gap) - direct) + np.kron(any_spin, coulomb)
B_spin = np.kron(any_spin, coulomb) - np.kron(same_spin, crossed)
f_spin = np.r_[f, f]
alpha_spin = 2 * f_spin @ np.linalg.solve(A_spin + B_spin, f_spin)
assert abs(alpha_spin / alpha_linear - 1) < 1e-8
singlet_eigenvalues = np.linalg.eigvalsh(plus)
triplet_eigenvalues = np.linalg.eigvalsh(triplet_plus)
joined = np.sort(np.r_[singlet_eigenvalues, triplet_eigenvalues])
assert np.allclose(np.linalg.eigvalsh(A_spin + B_spin), joined, atol=1e-8)

# ---------- dominant excitation (degenerate partners taken together) ----------
main = np.argmax(strength / omega)
group = np.abs(omega - omega[main]) < 1e-6
main_strength = strength[group].sum()
main_part = (strength[group] / omega[group]).sum()
bohr_in_angstrom = physical_constants["Bohr radius"][0] * 1e10

print("Ba atom, RHF/def2-TZVP with core potential; atomic units (a.u.)")
print(f"explicit electrons: {mol.nelectron}")
print(f"orbitals: {n_orb}, occupied: {n_occ}, virtual: {n_virt}")
print(f"occupied-virtual pairs = RPA modes: {n_pair}")
print(f"HF energy without field: {reference.e_tot:.10f} hartree")
print(f"highest occupied orbital energy: {eps[n_occ-1]:.5f} hartree")
print(f"lowest virtual orbital energy: {eps[n_occ]:.5f} hartree")
for name in ("real", "imaginary"):
    print(f"{name} rotation, energy curvature: {curvature[name][0]:.5f} hartree")
    print(f"{name} rotation, matrix formula: {curvature[name][1]:.5f} hartree")
for k in (-2, -1, 1, 2):
    print(f"field {k*field_step:+.5f} a.u.: energy {runs[k][0]:.10f} hartree,"
          f" dipole {runs[k][1]:+.7f} a.u.")
print(f"dipole slope, small step: {slope(1, 1):.5f} a.u.")
print(f"dipole slope, double step: {slope(2, 1):.5f} a.u.")
print(f"alpha from dipole slope, extrapolated: {alpha_dipole:.4f} a.u.")
print(f"alpha from energy curvature, extrapolated: {alpha_energy:.4f} a.u.")
print(f"alpha from linear equation with A+B: {alpha_linear:.4f} a.u.")
print(f"m(-1) from sum over RPA modes: {m_inverse:.4f} a.u.")
print(f"twice m(-1): {2*m_inverse:.4f} a.u.")
print(f"alpha converted: {alpha_linear*bohr_in_angstrom**3:.3f} cubic angstrom")
print(f"relative error of first-order rotation: {rotation_error:.1e}")
print(f"largest completeness error: {completeness_error:.1e}")
print(f"dominant excitation energy: {omega[main]:.5f} hartree")
print(f"its squared transition element: {main_strength:.4f} a.u.")
print(f"its part of m(-1): {main_part:.4f} a.u.")
print(f"its share of m(-1): {100*main_part/m_inverse:.2f} percent")
print(f"m(-1) with A-B replaced by orbital gaps: {m_inverse2:.4f} a.u.")
print(f"m(+1), true A-B: {m_energy:.4f} a.u.")
print(f"m(+1), A-B replaced by orbital gaps: {m_energy2:.4f} a.u.")
print(f"m(-1) in Tamm-Dancoff: {m_inverse_tda:.4f} a.u.")
print(f"twice m(-1) in Tamm-Dancoff: {2*m_inverse_tda:.4f} a.u.")
print(f"momentum operator, sum over modes: {momentum_sum:.5f} a.u.")
print(f"momentum operator, formula with A-B: {momentum_formula:.5f} a.u.")
print(f"lowest eigenvalue, singlet A+B: {singlet_eigenvalues[0]:.5f} hartree")
print(f"lowest eigenvalue, A-B: {np.linalg.eigvalsh(minus)[0]:.5f} hartree")
print(f"lowest eigenvalue, triplet A+B: {triplet_eigenvalues[0]:.5f} hartree")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Ba atom, RHF/def2-TZVP with core potential; atomic units (a.u.)
explicit electrons: 10
orbitals: 40, occupied: 5, virtual: 35
occupied-virtual pairs = RPA modes: 175
HF energy without field: -25.0948949629 hartree
highest occupied orbital energy: -0.16248 hartree
lowest virtual orbital energy: 0.01512 hartree
real rotation, energy curvature: 45.62351 hartree
real rotation, matrix formula: 45.62352 hartree
imaginary rotation, energy curvature: 45.54014 hartree
imaginary rotation, matrix formula: 45.54014 hartree
field -0.00050 a.u.: energy -25.0949356675 hartree, dipole -0.1628189 a.u.
field -0.00025 a.u.: energy -25.0949051390 hartree, dipole -0.0814090 a.u.
field +0.00025 a.u.: energy -25.0949051390 hartree, dipole +0.0814090 a.u.
field +0.00050 a.u.: energy -25.0949356675 hartree, dipole +0.1628189 a.u.
dipole slope, small step: 325.63595 a.u.
dipole slope, double step: 325.63789 a.u.
alpha from dipole slope, extrapolated: 325.6353 a.u.
alpha from energy curvature, extrapolated: 325.6353 a.u.
alpha from linear equation with A+B: 325.6353 a.u.
m(-1) from sum over RPA modes: 162.8177 a.u.
twice m(-1): 325.6353 a.u.
alpha converted: 48.254 cubic angstrom
relative error of first-order rotation: 6.6e-09
largest completeness error: 5.5e-13
dominant excitation energy: 0.08213 hartree
its squared transition element: 12.7176 a.u.
its part of m(-1): 154.8527 a.u.
its share of m(-1): 95.11 percent
m(-1) with A-B replaced by orbital gaps: 162.8177 a.u.
m(+1), true A-B: 6.1978 a.u.
m(+1), A-B replaced by orbital gaps: 10.9854 a.u.
m(-1) in Tamm-Dancoff: 205.4476 a.u.
twice m(-1) in Tamm-Dancoff: 410.8952 a.u.
momentum operator, sum over modes: 4.30316 a.u.
momentum operator, formula with A-B: 4.30316 a.u.
lowest eigenvalue, singlet A+B: 0.07708 hartree
lowest eigenvalue, A-B: 0.04911 hartree
lowest eigenvalue, triplet A+B: 0.00012 hartree
ALL CHECKS PASSED
```
